# Exactness of N-point Brillouin-zone grids for tight-binding chain moments: verification in Python

```python
# Result under test. Chain band E(th) = e0 - 2 t cos(th), th = k a; grid
# th_j = (2 pi j + phi)/N, j = 0..N-1 (Monkhorst-Pack, MP: phi = 0 for odd N, pi for even N).
# Grid mean of exp(i m th) is exp(i p phi) if m = p N, else 0. Moments mu_n = <(E-e0)^n>:
#   grid - exact = 2 (-t)^n sum_{p>=1} W_n(pN) cos(p phi), W_n(m) = C(n,(n+m)/2) = number
#   of n-step walks of displacement m. Zero for n < N, 2(-t)^N cos(phi) at n = N;
#   for phi = pi/2 first error -2 t^(2N) at n = 2N. Simple cubic and fcc analogues are tested.
import itertools
from collections import Counter
from math import comb
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants

pi = np.pi
rng = np.random.default_rng(1)
gl_x, gl_w = np.polynomial.legendre.leggauss(200)

def zone_mean(f): return np.sum(gl_w * f(pi * gl_x)) / 2
def grid(N, phi): return (2 * pi * np.arange(N) + phi) / N
def mp_grid(N): return pi * (2 * np.arange(1, N + 1) - N - 1) / N
def W(n, m): return comb(n, (n + m) // 2) if abs(m) <= n and (n - m) % 2 == 0 else 0
def enumerate_walks(n): return Counter(sum(s) for s in itertools.product((1, -1), repeat=n))
def band(t, e0=0.0, t2=0.0): return lambda th: e0 - 2*t*np.cos(th) - 2*t2*np.cos(2*th)
def error(E, th, n): return np.mean(E(th)**n) - zone_mean(lambda x: E(x)**n)
def first_failure(E, th, scale):
    return next(n for n in range(1, 40) if abs(error(E, th, n)) > 1e-9 * scale**n)
def ring(N, t, phi, e0):
    H = e0 * np.eye(N, dtype=complex)
    for l in range(N):
        ph = np.exp(1j * phi) if l == N - 1 else 1.0
        H[l, (l + 1) % N] += -t * ph
        H[(l + 1) % N, l] += -t * np.conj(ph)
    return H

walks = {n: enumerate_walks(n) for n in range(1, 15)}
t, e0 = 1.3, 0.7
chain = -t * (np.eye(41, k=1) + np.eye(41, k=-1))
for n in range(1, 15):
    assert all(walks[n].get(m, 0) == W(n, m) for m in range(-n - 1, n + 2))
    mu = zone_mean(lambda x: band(t)(x)**n)
    assert abs(mu - (-t)**n * W(n, 0)) < 1e-12 * (2*t)**n
    assert abs(mu - np.linalg.matrix_power(chain, n)[20, 20]) < 1e-12 * (2*t)**n

for N in range(1, 9):
    phi_mp = 0.0 if N % 2 else pi
    dist = np.abs(np.exp(1j*mp_grid(N))[:, None] - np.exp(1j*grid(N, phi_mp))[None, :])
    assert dist.min(0).max() < 1e-12 and dist.min(1).max() < 1e-12
    for phi in (0.0, pi, 1.0, pi / 2):
        th = grid(N, phi)
        for m in range(-3 * N, 3 * N + 1):
            pred = np.exp(1j * (m // N) * phi) if m % N == 0 else 0
            assert abs(np.mean(np.exp(1j * m * th)) - pred) < 1e-12
        for deg in (N - 1, N, 2 * N + 1):
            ms = np.arange(-deg, deg + 1)
            c = rng.normal(size=ms.size) + 1j * rng.normal(size=ms.size)
            f = lambda x: np.exp(1j * np.outer(x, ms)) @ c
            alias = sum(cm * np.exp(1j * (m // N) * phi) for m, cm in zip(ms, c)
                        if m != 0 and m % N == 0)
            diff = np.mean(f(th)) - zone_mean(f)
            assert abs(diff - alias) < 1e-11
            if deg < N: assert abs(diff) < 1e-11
            if deg == N: assert abs(diff) > 1e-3
        ev = np.linalg.eigvalsh(ring(N, t, phi, e0))
        assert np.allclose(ev, np.sort(band(t, e0)(th)), atol=1e-12)
        for n in range(1, 15):
            tol = 1e-12 * (2*t)**n
            g = np.mean(band(t)(th)**n)
            tr = np.trace(np.linalg.matrix_power(ring(N, t, phi, 0.0), n)) / N
            wind = (-t)**n * sum(cnt * np.exp(1j * (m // N) * phi)
                                 for m, cnt in walks[n].items() if m % N == 0)
            form = 2 * (-t)**n * sum(W(n, p*N) * np.cos(p*phi) for p in range(1, n + 1))
            assert abs(g - tr) < tol and abs(g - wind) < tol
            assert abs(error(band(t), th, n) - form) < tol
        for onsite in (0.0, e0):
            E, sc = band(t, onsite), 2*t + onsite
            assert abs(error(E, th, N) - 2 * (-t)**N * np.cos(phi)) < 1e-12 * sc**N
            if phi == pi / 2:
                assert first_failure(E, th, sc) == 2 * N
                assert abs(error(E, th, 2*N) + 2 * t**(2*N)) < 1e-12 * sc**(2*N)
            else:
                assert first_failure(E, th, sc) == N
                if onsite == 0.0 and N >= 3:
                    assert first_failure(band(t, 0, 0.4), th, 2*t + 0.8) == (N + 1) // 2
    assert np.allclose(np.sort(np.repeat(band(t)(grid(N, pi/2)), 2)),
                       np.sort(band(t)(mp_grid(2 * N))), atol=1e-12)

# three dimensions; integer Cartesian positions (fcc in units of half the cube edge)
cube = list(itertools.product((-1, 0, 1), repeat=3))
lattices = {"sc": (np.eye(3), [v for v in cube if np.dot(v, v) == 1]),
            "fcc": (np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]]),
                    [v for v in cube if np.dot(v, v) == 2])}
def propagate(nbrs, nmax):
    out = [Counter({(0, 0, 0): 1})]
    for _ in range(nmax):
        new = Counter()
        for r, cnt in out[-1].items():
            for d in nbrs: new[(r[0]+d[0], r[1]+d[1], r[2]+d[2])] += cnt
        out.append(new)
    return out
counts = {k: propagate(v[1], 8) for k, v in lattices.items()}
def moment3(name, Ns, phis, hop, n):
    A, nbrs = lattices[name]
    u = np.array(list(itertools.product(*[grid(a, b) for a, b in zip(Ns, phis)])))
    k = u @ np.linalg.inv(A).T
    return np.mean((-hop * np.exp(1j * k @ np.array(nbrs).T).sum(1).real)**n)
def error3(name, Ns, phis, hop, n):
    return moment3(name, Ns, phis, hop, n) - (-hop)**n * counts[name][n][(0, 0, 0)]
for A, nbrs in lattices.values():
    assert np.abs(np.array(nbrs) @ np.linalg.inv(A)).max() < 1 + 1e-12
ph = (0.3, 1.1, 2.0)
for Ns in ((4, 4, 6), (5, 3, 4)):
    Nm = min(Ns)
    for n in range(1, Nm + 1):
        pred = 2*(-t)**n * sum(np.cos(q) for a, q in zip(Ns, ph) if a == Nm) if n == Nm else 0
        assert abs(error3("sc", Ns, ph, t, n) - pred) < 1e-12 * (6*t)**n
for N in (2, 3, 4, 5):
    for q in (ph, (0, 0, 0), (pi, pi, pi)):
        s = 2*sum(np.cos(q)) + 2*sum(np.cos(x - y) for x, y in itertools.combinations(q, 2))
        for n in range(1, N + 1):
            pred = (-t)**N * s if n == N else 0
            assert abs(error3("fcc", (N,)*3, q, t, n) - pred) < 1e-12 * (12*t)**n
for N in (2, 4):
    assert counts["fcc"][2*N][(2*N, 0, 0)] == comb(2*N, N)**2
    assert counts["fcc"][2*N][(2*N, 2*N, 0)] == 1
    for n in range(1, 2 * N + 1):
        pred = t**n * (12 - 6 * comb(2*N, N)**2) if n == 2 * N else 0
        assert abs(error3("fcc", (N,)*3, (pi,)*3, t, n) - pred) < 1e-12 * (12*t)**n

# worked example with round model parameters
def r(x, d=4): return f"{round(float(x), d) + 0.0:.{d}f}"
t, a, N = 1.5, 2.5, 6
E = band(t)
hartree = physical_constants["Hartree energy in eV"][0]
print(f"model: t = {t} eV, a = {a} A, e0 = 0 eV, N = {N}; pi/a = {r(pi/a)} 1/A")
for name, th in (("MP", mp_grid(N)), ("Gamma", grid(N, 0.0))):
    print(name, "theta/pi:", " ".join(r(x/pi) for x in th))
    print(name, "k (1/A):", " ".join(r(x/a) for x in th))
    print(name, "E (eV):", " ".join(r(x) for x in E(th)))
print("moments, N = 6: n, exact, MP, Gamma-centred (eV^n)")
for n in range(1, 9):
    print(n, r(zone_mean(lambda x: E(x)**n)), r(np.mean(E(mp_grid(N))**n)),
          r(np.mean(E(grid(N, 0.0))**n)))
for n in (2, 4, 6, 8):
    print(f"n = {n}: t^n = {r(t**n)} eV^{n}; walks to 0, +6, -6:",
          walks[n][0], walks[n][6], walks[n][-6])
e6 = error(E, mp_grid(N), 6)
print(f"order-6 error MP = {r(e6)} eV^6, Gamma = {r(error(E, grid(N, 0.0), 6))} eV^6")
print(f"1 hartree = {r(hartree)} eV; order-6 error MP = {e6/hartree**6:.4e} hartree^6")
print(f"relative order-6 error MP = {r(e6/zone_mean(lambda x: E(x)**6))}")
print(f"order-8 error MP = {r(error(E, mp_grid(N), 8))} eV^8")
print("N = 5 MP E (eV):", " ".join(r(x) for x in E(mp_grid(5))))
print(f"N = 5 MP: t^5 = {r(t**5)} eV^5, mu_5 grid = {r(np.mean(E(mp_grid(5))**5))} eV^5,"
      f" exact = {r(zone_mean(lambda x: E(x)**5))} eV^5")
tq = grid(N, pi / 2)
print("quarter twist E (eV):", " ".join(r(x) for x in E(tq)))
print(f"quarter twist: mu_6 = {r(np.mean(E(tq)**6))} eV^6, first failing order =",
      first_failure(E, tq, 2*t))
print(f"order 12: walks to 0 = {walks[12][0]}, t^12 = {r(t**12, 3)} eV^12,"
      f" exact = {r(zone_mean(lambda x: E(x)**12), 2)} eV^12")
print(f"order 12 quarter-twist error = {r(error(E, tq, 12), 3)} eV^12")
print("with t2 = 0.5 eV, N = 6 MP: first failing order =",
      first_failure(band(t, 0, 0.5), mp_grid(N), 4.0),
      f", error = {r(error(band(t, 0, 0.5), mp_grid(N), 3))} eV^3")
half = quad(lambda x: min(E(x), 0.0), -pi, pi, points=[-pi/2, pi/2])[0] / (2*pi)
half_grid = np.mean(np.minimum(E(mp_grid(N)), 0))
assert abs(half + 2*t/pi) < 1e-10 and abs(half_grid - half) > 1e-2
print(f"<min(E,0)> per site and spin: exact = {r(half)} eV, N = 6 MP = {r(half_grid)} eV")
print("fcc 2x2x2: n, closed walks, exact, MP, Gamma-centred (eV^n)")
for n in range(1, 5):
    cnt = counts["fcc"][n][(0, 0, 0)]
    print(n, cnt, r((-t)**n * cnt), r(moment3("fcc", (2,)*3, (pi,)*3, t, n)),
          r(moment3("fcc", (2,)*3, (0,)*3, t, n)))
print("fcc order-4 walks to (4,0,0), (4,4,0):", counts["fcc"][4][(4, 0, 0)],
      counts["fcc"][4][(4, 4, 0)])
e4 = error3("fcc", (2,)*3, (pi,)*3, t, 4)
print(f"fcc 2x2x2 MP order-4 error = {r(e4)} eV^4 = {r(e4/t**4, 2)} t^4")
e2 = error3("fcc", (2,)*3, (0,)*3, t, 2)
print(f"fcc 2x2x2 Gamma order-2 error = {r(e2)} eV^2 = {r(e2/t**2, 2)} t^2")
print("checks complete")
```

Running it gives:

```
model: t = 1.5 eV, a = 2.5 A, e0 = 0 eV, N = 6; pi/a = 1.2566 1/A
MP theta/pi: -0.8333 -0.5000 -0.1667 0.1667 0.5000 0.8333
MP k (1/A): -1.0472 -0.6283 -0.2094 0.2094 0.6283 1.0472
MP E (eV): 2.5981 0.0000 -2.5981 -2.5981 0.0000 2.5981
Gamma theta/pi: 0.0000 0.3333 0.6667 1.0000 1.3333 1.6667
Gamma k (1/A): 0.0000 0.4189 0.8378 1.2566 1.6755 2.0944
Gamma E (eV): -3.0000 -1.5000 1.5000 3.0000 1.5000 -1.5000
moments, N = 6: n, exact, MP, Gamma-centred (eV^n)
1 0.0000 0.0000 0.0000
2 4.5000 4.5000 4.5000
3 0.0000 0.0000 0.0000
4 30.3750 30.3750 30.3750
5 0.0000 0.0000 0.0000
6 227.8125 205.0313 250.5938
7 0.0000 0.0000 0.0000
8 1794.0234 1383.9609 2204.0859
n = 2: t^n = 2.2500 eV^2; walks to 0, +6, -6: 2 0 0
n = 4: t^n = 5.0625 eV^4; walks to 0, +6, -6: 6 0 0
n = 6: t^n = 11.3906 eV^6; walks to 0, +6, -6: 20 1 1
n = 8: t^n = 25.6289 eV^8; walks to 0, +6, -6: 70 8 8
order-6 error MP = -22.7812 eV^6, Gamma = 22.7813 eV^6
1 hartree = 27.2114 eV; order-6 error MP = -5.6114e-08 hartree^6
relative order-6 error MP = -0.1000
order-8 error MP = -410.0625 eV^8
N = 5 MP E (eV): 2.4271 -0.9271 -3.0000 -0.9271 2.4271
N = 5 MP: t^5 = 7.5938 eV^5, mu_5 grid = -15.1875 eV^5, exact = 0.0000 eV^5
quarter twist E (eV): -2.8978 -0.7765 2.1213 2.8978 0.7765 -2.1213
quarter twist: mu_6 = 227.8125 eV^6, first failing order = 12
order 12: walks to 0 = 924, t^12 = 129.746 eV^12, exact = 119885.62 eV^12
order 12 quarter-twist error = -259.493 eV^12
with t2 = 0.5 eV, N = 6 MP: first failing order = 3 , error = 0.2500 eV^3
<min(E,0)> per site and spin: exact = -0.9549 eV, N = 6 MP = -0.8660 eV
fcc 2x2x2: n, closed walks, exact, MP, Gamma-centred (eV^n)
1 0 0.0000 0.0000 0.0000
2 12 27.0000 27.0000 54.0000
3 48 -162.0000 -162.0000 -648.0000
4 540 2733.7500 1701.0000 13608.0000
fcc order-4 walks to (4,0,0), (4,4,0): 36 1
fcc 2x2x2 MP order-4 error = -1032.7500 eV^4 = -204.00 t^4
fcc 2x2x2 Gamma order-2 error = 27.0000 eV^2 = 12.00 t^2
checks complete
```
